\section*{Time constant for hydrogen passivation of Si/SiO2 interface defects at 673 K}

\section*{Problem}

At the interface between silicon and its thermal oxide, some silicon atoms are bonded to only three neighbours and carry an unpaired electron. These dangling bonds, called $P_b$ centres, trap charge. Annealing in molecular hydrogen removes them electrically through
\begin{equation}
P_b+\mathrm{H_2}\longrightarrow P_b\mathrm{H}+\mathrm{H},\qquad
k(T)=k_0\,e^{-E/k_BT},
\label{eq:reaction}
\end{equation}
with prefactor $k_0=9.8\times10^{-8}\ \mathrm{cm^3/s}$ and barrier $E=1.51$ eV. The oxide next to the interface contains $c=4\times10^{17}$ dissolved hydrogen molecules per $\mathrm{cm^3}$, and the temperature is $T=673$ K (400 °C).

\begin{enumerate}
\item[(a)] Derive the decay law of the unpassivated density $N(t)$ when $c$ is constant, and define its time constant $\tau$.
\item[(b)] Show that $\tau$ is about 5 s. How long does 99\,\% passivation take, and how sensitive is $\tau$ to $T$ and $E$?
\item[(c)] Is a constant $c$ justified for an oxide of thickness $L=100$ nm exposed to hydrogen gas, with initial defect density $N_0=5\times10^{12}\ \mathrm{cm^{-2}}$ and hydrogen diffusivity $D=2\times10^{-7}\ \mathrm{cm^2/s}$? What changes if the oxide is sealed after it has been filled?
\item[(d)] Suppose the barriers have a Gaussian distribution of standard deviation $\sigma=0.06$ eV about $E$. What happens to the decay?
\item[(e)] Estimate the effects of thermal dissociation of $P_b\mathrm{H}$ and of the hydrogen atom released in \eqref{eq:reaction}.
\item[(f)] Apply the result to a 30-minute anneal in forming gas with 5\,\% hydrogen, and to a device at 300 K.
\end{enumerate}

The values of $N_0$, $D$ and $\sigma$ are rough typical ones for a (111) silicon surface under thermal oxide.

\section*{Solution}

\subsection*{(a) Decay law}

Reaction \eqref{eq:reaction} consumes one defect and one molecule. Taking its rate as first order in each reactant, the number of events per unit area and time is $kcN$, so
\begin{equation}
\frac{dN}{dt}=-k\,c\,N .
\label{eq:rate}
\end{equation}
Here $N$ is a density per area, while $c$ is a density per volume, taken in the oxide at the interface. The units agree: $(\mathrm{cm^3/s})(\mathrm{cm^{-3}})=\mathrm{s^{-1}}$. Equation \eqref{eq:rate} leaves out any reverse process and any further reaction of the released atom; part (e) returns to both.

With $k$ and $c$ constant, division by $N$ and integration from $0$ to $t$ give
\begin{equation}
\ln\frac{N(t)}{N_0}=-kct
\quad\Longrightarrow\quad
N(t)=N_0e^{-t/\tau},\qquad \tau=\frac{1}{kc}=\frac{e^{E/k_BT}}{k_0c}.
\label{eq:tau}
\end{equation}
Thus $\tau$ is the time after which a fraction $1/e\approx0.37$ of the defects is still active. It is not the time needed to finish the job. The initial density $N_0$ has dropped out, because each defect reacts independently of the others as long as together they do not deplete the hydrogen.

\subsection*{(b) The number and its sensitivity}

The thermal energy is $k_BT=0.05799$ eV, so
\begin{equation}
\frac{E}{k_BT}=\frac{1.51}{0.05799}=26.04,\qquad
e^{-E/k_BT}=4.92\times10^{-12}.
\end{equation}
The rate constant and the passivation frequency follow:
\begin{align}
k&=(9.8\times10^{-8})(4.92\times10^{-12})
  =4.83\times10^{-19}\ \mathrm{cm^3/s},\\
kc&=(4.83\times10^{-19})(4\times10^{17})=0.193\ \mathrm{s^{-1}}.
\end{align}
Hence
\begin{equation}
\tau=\frac{1}{0.193\ \mathrm{s^{-1}}}=5.2\ \mathrm{s},
\end{equation}
which is the required 5 seconds.

For 99\,\% passivation, $N/N_0=0.01$, and \eqref{eq:tau} gives
\begin{equation}
t_{99}=\tau\ln100=4.61\,\tau=23.9\ \mathrm{s}.
\end{equation}

To find the sensitivity to temperature, take the logarithm of \eqref{eq:tau}, $\ln\tau=E/k_BT-\ln(k_0c)$, and differentiate at fixed $c$:
\begin{equation}
\frac{d\ln\tau}{dT}=-\frac{E}{k_BT^2}
=-\frac{26.04}{673\ \mathrm K}=-0.0387\ \mathrm{K^{-1}} .
\end{equation}
One kelvin changes $\tau$ by about 4\,\%. Over ten kelvin the exponential has to be evaluated in full: $\tau$ is 7.7 s at 663 K and 3.5 s at 683 K. Similarly $\partial\ln\tau/\partial E=1/k_BT$, so a change of 0.02 eV in the barrier multiplies or divides $\tau$ by $e^{0.02/0.058}\approx1.4$. The result is 3.7 s for 1.49 eV and 7.3 s for 1.53 eV. The statement ``about 5 s'' therefore carries as much precision as the inputs can support.

The meaning of $c$ matters even more. An ideal gas at 1 atm and 673 K contains $1.09\times10^{19}$ molecules per $\mathrm{cm^3}$. The given $c$ is 0.037 of this, because it counts molecules dissolved in the oxide. Inserting the gas density in \eqref{eq:tau} would give 0.19 s, too short by a factor of 27.

\subsection*{(c) Supply of hydrogen}

\paragraph{Oxide open to the gas.}
Let $h(x,t)$ be the hydrogen concentration divided by $c$, with the gas side at $x=0$ and the silicon at $x=L$, and let $n=N/N_0$. The gas keeps $h(0,t)=1$. The exact form of \eqref{eq:rate} is now $dn/dt=-h(L,t)\,n/\tau$, or
\begin{equation}
\ln n(t)=-\frac1\tau\int_0^t h(L,t')\,dt'
=-\frac1\tau\left[t-\int_0^t\bigl(1-h(L,t')\bigr)dt'\right].
\label{eq:exposure}
\end{equation}
The last integral is the delay caused by imperfect supply. When it is small, it has two additive parts.

The first part is the filling of an initially empty oxide. Ignore consumption and set $w=1-h$. Then $\partial w/\partial t=D\,\partial^2w/\partial x^2$, with $w=1$ at the start and $w=0$ at the end. Integrating over all times, with $W(x)=\int_0^\infty w\,dt$, gives
\begin{equation}
D\,W''(x)=0-1=-1,\qquad W(0)=0,\quad W'(L)=0 .
\end{equation}
The second condition holds because no hydrogen enters the silicon in this model. The solution is $W=(Lx-x^2/2)/D$, and at the interface
\begin{equation}
W(L)=\frac{L^2}{2D}=\frac{(10^{-5}\ \mathrm{cm})^2}{2(2\times10^{-7}\ \mathrm{cm^2/s})}
=2.5\times10^{-4}\ \mathrm s .
\end{equation}

The second part is the concentration drop that drives hydrogen to the reacting defects. Since diffusion across the film is much faster than the reaction, the profile is linear at each moment, and the diffusive flux equals the consumption:
\begin{equation}
\frac{Dc\,(1-h)}{L}=k\,c\,h\,N_0n
\quad\Longrightarrow\quad
h=\frac{1}{1+\mathrm{Da}\,n},\qquad
\mathrm{Da}=\frac{kN_0L}{D}=1.2\times10^{-4}.
\end{equation}
The number $\mathrm{Da}$ compares the largest reaction rate with the largest supply rate. To first order $1-h=\mathrm{Da}\,n$, and with $n=e^{-t/\tau}$ the delay accumulated up to $t=\tau$ is
\begin{equation}
\mathrm{Da}\int_0^\tau e^{-t/\tau}dt=\mathrm{Da}\,\tau\,(1-e^{-1})
=4.0\times10^{-4}\ \mathrm s .
\end{equation}
Together the two parts amount to $6.45\times10^{-4}$ s, about one part in $10^4$ of $\tau$. A numerical solution of the diffusion equation with the reaction at the interface, using 40 cells across the oxide, gives $6.40\times10^{-4}$ s. The small difference is accounted for by the grid: the reaction is fed from the centre of the last cell, half a cell short of $L$, which lowers the second part by 1/80, or $0.05\times10^{-4}$ s. In the same solution the active fraction at $t=\tau$ is 0.3679, equal to $1/e$ to this accuracy. A constant $c$ is thus well justified.

\paragraph{Sealed oxide.}
The conclusion rests on resupply, not on a large reservoir. The filled oxide holds only
\begin{equation}
A=cL=(4\times10^{17})(10^{-5})=4\times10^{12}\ \mathrm{cm^{-2}}
\end{equation}
molecules per area, fewer than the defects. If no more can enter, let $y$ be the number of passivated defects per area. The remaining hydrogen, which diffusion keeps uniform, has concentration $(A-y)/L$, so
\begin{equation}
\frac{dy}{dt}=\frac{k}{L}(A-y)(N_0-y).
\end{equation}
Separate the variables and use the partial fractions
\begin{equation}
\frac{1}{(A-y)(N_0-y)}=\frac{1}{N_0-A}\left[\frac{1}{A-y}-\frac{1}{N_0-y}\right].
\end{equation}
The integral from $0$ to $y$ of the bracket is $-\ln\frac{A-y}{A}+\ln\frac{N_0-y}{N_0}$. Therefore
\begin{equation}
t=\frac{L}{k(N_0-A)}\ln\frac{A\,(N_0-y)}{N_0\,(A-y)} .
\end{equation}
At the $1/e$ point $y=N_0(1-e^{-1})=3.16\times10^{12}\ \mathrm{cm^{-2}}$. The prefactor is 20.7 s and the logarithm is $\ln1.75=0.56$, so $t=11.6$ s, more than twice $\tau$. As $t\to\infty$ the logarithm must diverge, which requires $y\to A$. A fraction $1-A/N_0=0.20$ of the defects then stays active for lack of hydrogen molecules. This assumes that the atoms released in \eqref{eq:reaction} are lost. The stock contains $2A=8\times10^{12}$ hydrogen atoms per $\mathrm{cm^2}$, more than $N_0$, so if the released atoms stay in the oxide and pair up again to $\mathrm{H_2}$, or passivate defects themselves, this residue can disappear.

\subsection*{(d) A distribution of barriers}

The interface is disordered, and the barrier can vary from site to site. Write the barrier as $E+\varepsilon$ with a Gaussian distribution of $\varepsilon$ and a common $k_0$. A site then decays at the rate $e^{-\varepsilon/k_BT}/\tau$, and the active fraction is the average
\begin{equation}
n(t)=\int_{-\infty}^{\infty}\frac{d\varepsilon}{\sqrt{2\pi}\,\sigma}\,
e^{-\varepsilon^2/2\sigma^2}
\exp\!\left[-\frac t\tau e^{-\varepsilon/k_BT}\right].
\label{eq:spread}
\end{equation}
The relevant parameter is $s=\sigma/k_BT=0.06/0.058=1.03$, so a site one standard deviation above the mean is slower by a factor $e^{1.03}\approx2.8$.

The initial rate is the mean of the site rates. With $\varepsilon=\sigma z$, completing the square, $-z^2/2-sz=-(z+s)^2/2+s^2/2$, gives
\begin{equation}
-\tau\left.\frac{dn}{dt}\right|_{0}
=\int_{-\infty}^{\infty}\frac{dz}{\sqrt{2\pi}}\,e^{-z^2/2-sz}=e^{s^2/2}=1.71 .
\end{equation}
The decay starts 1.7 times faster than for a single barrier, because the average favours the quick sites. Once these are used up, the slow ones remain. Numerical evaluation of \eqref{eq:spread} gives a $1/e$ time of 5.5 s and a time of 84 s for 99\,\% passivation, instead of 5.2 s and 23.9 s.

The $1/e$ time hardly moves, and an expansion for small $s$ shows why. Put $X=t/\tau$ and $u=-sz$. Then
\begin{equation}
\frac{d^2}{du^2}\exp(-Xe^u)\Big|_{u=0}=(X^2-X)\,e^{-X},
\end{equation}
and since $\langle u\rangle=0$ and $\langle u^2\rangle=s^2$,
\begin{equation}
n\simeq e^{-X}\left[1+\frac{s^2}{2}X(X-1)\right].
\end{equation}
The correction is negative for $X<1$, positive for $X>1$, and vanishes at $X=1$. With $s\approx1$ the expansion is not quantitative, and the shift of 6\,\% comes from the higher orders, but the pattern survives, with the change of sign moved to $X\approx0.87$: $\tau$ describes the $1/e$ point well and the late stage badly.

\subsection*{(e) Dissociation and released hydrogen}

\paragraph{Dissociation.}
Heat can also break the new bond, $P_b\mathrm H\to P_b+\mathrm H$. With a rate $k_d$ per passivated site,
\begin{equation}
\frac{dn}{dt}=-\frac n\tau+k_d(1-n),
\end{equation}
and setting the left side to zero gives the steady active fraction
\begin{equation}
n_\infty=\frac{k_d\tau}{1+k_d\tau}.
\end{equation}
Rough values are an attempt frequency of $10^{13}\ \mathrm{s^{-1}}$ and a barrier of 2.8 eV. They give $k_d\approx1.1\times10^{-8}\ \mathrm{s^{-1}}$ at 673 K and $n_\infty\approx6\times10^{-8}$, which is negligible. Because the dissociation barrier exceeds $E$, the product $k_d\tau$ grows with temperature at fixed $c$, so a hotter anneal approaches its steady state faster, but that state has a larger active fraction. An anneal too short to reach the steady state can still gain from a higher temperature.

\paragraph{The released atom.}
Each event in \eqref{eq:reaction} frees one hydrogen atom. Suppose a fraction $p$ of these atoms promptly passivates another defect, and a fraction $q$ removes hydrogen from a passivated one, $P_b\mathrm H+\mathrm H\to P_b+\mathrm{H_2}$. The rest escape or pair up. The net number of defects passivated per event is $1+p-q$, and for constant $p$ and $q$
\begin{equation}
\frac{dn}{dt}=-(1+p-q)\frac n\tau .
\end{equation}
For $p=1$, $q=0$ the time constant is halved to 2.6 s. For $p=0$, $q=1$ there is no net passivation at all. Equation \eqref{eq:rate} corresponds to $p=q$, in particular to atoms that leave without reacting. This assumption is needed if $k$ is understood as the rate of the elementary step. If instead $k_0$ and $E$ are obtained by fitting \eqref{eq:rate} to measured decays, a constant factor $1+p-q$ is already contained in $k$ and must not be applied again. Constant $p$ and $q$ are a simplification. If, for example, every released atom reacts and meets active and passivated sites with equal chance, then $p=n$ and $q=1-n$. The equation becomes $dn/dt=-2n^2/\tau$, with the solution $n=1/(1+2t/\tau)$, which is not exponential.

\subsection*{(f) Forming gas, and the device in use}

Take $c=4\times10^{17}\ \mathrm{cm^{-3}}$ as a rough value for an oxide in hydrogen near atmospheric pressure. Molecules that dissolve without splitting have a concentration proportional to their partial pressure. At the same total pressure and temperature, 5\,\% hydrogen therefore gives $0.05\,c$ and
\begin{equation}
\tau_{5\%}=\frac{\tau}{0.05}=104\ \mathrm s .
\end{equation}
Thirty minutes are $1800/103.6=17.37$ time constants. With a single barrier and no dissociation, the active fraction left would be $e^{-17.37}=2.9\times10^{-8}$. At this level the dissociation of part (e) is no longer negligible: its steady fraction in the diluted gas is $k_d\tau_{5\%}\approx1.1\times10^{-6}$, so about $10^{-6}$ remains. With the barrier distribution of part (d) the fraction left is $8.6\times10^{-3}$, larger by nearly four orders of magnitude. Multiplied by $N_0$, this is some $4\times10^{10}$ active defects per $\mathrm{cm^2}$. The origin is visible in \eqref{eq:spread}: a site whose barrier lies $k_BT\ln17.4=0.17$ eV above the mean has a time constant as long as the whole anneal, and 0.17 eV is less than three standard deviations. Sites with somewhat lower barriers are more numerous and supply most of the residue: the surviving sites lie on average 0.13 eV above the mean. The residue depends on the far side of the distribution, where the Gaussian shape is itself an assumption, so it is an order of magnitude rather than a prediction.

With the barrier distribution, 99\,\% passivation in this gas takes $84\ \mathrm s/0.05\approx1700$ s, or 28 minutes, although the single-barrier time constant at the full concentration $c$ is only seconds. The supply assumption is the one that finished devices can break. If a gate or a dense layer blocks hydrogen from above, it must travel sideways through the oxide over a distance $\ell$, and the delay from filling alone becomes $\ell^2/2D$. With the same $D$ this is 2.5 s for $\ell=10\ \mathrm{\mu m}$ and 250 s for $100\ \mathrm{\mu m}$. Defects along the way also consume hydrogen. If each takes one molecule, the source term in the equation for $W$ in part (c) changes from $-1$ to $-(1+N_0/c_gL)$, where $c_g$ is the dissolved concentration in equilibrium with the gas. The full delay is therefore longer by the factor $1+N_0/c_gL$, which is 2.25 in pure hydrogen and 26 in forming gas. This delay is the lag accumulated at late times and is only a guide to when the far end is passivated: for $\ell=100\ \mathrm{\mu m}$ in pure hydrogen it is about 560 s, while with a single barrier the far end reaches 99\,\% at about 460 s. For $\ell=100\ \mathrm{\mu m}$ transport, not the reaction, then sets the time in both gases. In forming gas the delay is about 6500 s, so a 30-minute anneal leaves most of the defects at the far end active. A (100) surface has a lower defect density, roughly $10^{12}\ \mathrm{cm^{-2}}$; the density itself does not enter \eqref{eq:tau}, but it reduces $\mathrm{Da}$ in proportion and lowers the factor $1+N_0/c_gL$ in forming gas from 26 to 6, so that the delay for $\ell=100\ \mathrm{\mu m}$ falls to about 1500 s. These factors hold for $L=100$ nm and grow as the oxide gets thinner: for a 5 nm oxide on (100) in forming gas the factor is about 100. The (100) interface also carries other centres, $P_{b0}$ and $P_{b1}$, whose barriers and spread need not equal the (111) values used here, and the late stage is sensitive to the spread: the fraction left after 30 minutes in forming gas is $3.9\times10^{-3}$ for $\sigma=0.05$ eV, $1.6\times10^{-2}$ for 0.07 eV and 0.10 for 0.14 eV.

At 300 K, with the same $c$, formula \eqref{eq:tau} extrapolates to $\tau=5.9\times10^{14}$ s, or about 20 million years. The extrapolation is long and its result rough, but no plausible error in $E$ brings it near a device lifetime: at 300 K a defect that has lost its hydrogen is not repaired by molecular hydrogen through this reaction. Atomic hydrogen reacts by other paths, to which this estimate does not apply.

The main input values and results are listed in the numerical output below.

\section*{Values computed for the example and the checks}
\begin{verbatim}
prefactor k0 = 9.80e-08 cm3/s
barrier E = 1.51 eV
dissolved H2 concentration c = 4.0e+17 cm^-3
temperature T = 673 K = 400 C
thermal energy kB T = 0.05799 eV
exponent E/(kB T) = 26.037
Boltzmann factor = 4.924e-12
rate constant k = 4.826e-19 cm3/s
passivation frequency k c = 0.1930 1/s
TIME CONSTANT tau = 5.18 s
time to 99 % passivation, one barrier = 23.9 s
d ln(tau)/dT = -0.0387 1/K
tau at 663 K = 7.67 s
tau at 683 K = 3.54 s
tau for E = 1.49 eV = 3.67 s
tau for E = 1.53 eV = 7.31 s
rough Pb density N0 = 5.0e+12 cm^-2
rough oxide thickness L = 100 nm
rough H2 diffusivity D = 2.0e-07 cm2/s
filling delay L^2/(2D) = 2.50e-04 s
supply ratio Da = k N0 L/D = 1.21e-04
total supply delay, formula = 6.45e-04 s
total supply delay, simulated = 6.40e-04 s
simulated unpassivated fraction at tau = 0.36792
1/e for comparison = 0.36788
H2 stock in oxide c L = 4.0e+12 cm^-2
sealed oxide: 1/e time = 11.6 s
sealed oxide: fraction never passivated = 0.20
rough barrier spread sigma = 0.06 eV
spread: initial rate multiplied by 1.71
spread: 1/e time = 5.50 s
spread: time to 99 % passivation = 84 s
rough dissociation barrier = 2.8 eV
rough attempt frequency = 1e+13 1/s
dissociation rate kd = 1.1e-08 1/s
steady unpassivated fraction = 5.6e-08
tau if every released H passivates = 2.59 s
ideal-gas H2 density at 1 atm = 1.09e+19 cm^-3
dissolved/gas density ratio = 0.037
false tau from gas density = 0.19 s
forming gas H2 share = 5 %
forming gas tau = 104 s
forming gas anneal time = 30 min
left after anneal, one barrier = 2.9e-08
left after anneal, with spread = 8.6e-03
extrapolated tau at 300 K = 5.9e+14 s = 1.9e+07 years
\end{verbatim}
